# Transfer length and contact resistivity from front and end resistance: a numerical check

```python
"""Contact parameters from front and end resistance (transmission-line model).

Result under test, for a contact of length L and width W:
  L_T = L/arccosh(Rf/Re),  Z = sqrt(Rf^2-Re^2),
  R_sk/W = Z/L_T,  rho_c/W = Z*L_T.
Rf, Re: layer-to-metal voltage at the front and far edge per unit of current
entering at the front edge; L_T: transfer length; R_sk: sheet resistance
under the contact; rho_c: specific contact resistivity.
Lengths are in nm, resistances in ohm, rho_c in ohm nm^2.
"""
import numpy as np
from scipy import constants
from scipy.optimize import root
from scipy.sparse import bmat, diags, identity, kron
from scipy.sparse.linalg import spsolve

LENGTH = 300.0
FRONT = 100.0
END = 10.0
WIDTH = 1000.0
NM2_TO_CM2 = 1e-14


def infer(front, end, width):
    """Closed-form inversion: transfer length, sheet resistance, rho_c."""
    transfer = LENGTH / np.arccosh(front / end)
    impedance = np.sqrt(front**2 - end**2)
    return transfer, width * impedance / transfer, width * impedance * transfer


def chain(n):
    """Kirchhoff matrix of n nodes joined in a row by unit conductances."""
    main = np.full(n, 2.0)
    main[0] = main[-1] = 1.0
    off = -np.ones(n - 1)
    return diags([off, main, off], [-1, 0, 1], format="csc")


def ladder(width, sheet, rho_c, metal_sheet=0.0, n=1500):
    """Resistor ladder, unit current in at the front of the layer.

    Current leaves the metal at its far edge, which is the zero of potential.
    Returns front reading, end reading, layer currents at link midpoints.
    """
    dx = LENGTH / n
    g_layer = width / (sheet * dx)
    g_contact = np.full(n + 1, width * dx / rho_c)
    g_contact[[0, -1]] *= 0.5
    rungs = diags([g_contact], [0], format="csc")
    layer = g_layer * chain(n + 1) + rungs
    if metal_sheet == 0.0:
        matrix = layer.tocsc()
    else:
        metal = width / (metal_sheet * dx) * chain(n + 1) + rungs
        matrix = bmat([[layer, -rungs], [-rungs, metal]], format="csc")
        matrix = matrix[:-1, :-1].tocsc()
    source = np.zeros(matrix.shape[0])
    source[0] = 1.0
    potential = spsolve(matrix, source)[: n + 1]
    return potential[0], potential[-1], -np.diff(potential) * g_layer


def thick_layer(width, sheet, rho_c, thickness, nx=300, ny=20):
    """Two-dimensional conduction; depth-averaged front and end readings."""
    dx, dy = LENGTH / nx, thickness / ny
    rho = sheet * thickness
    top = np.zeros(ny)
    top[-1] = width * dx / (rho_c + rho * dy / 2)
    matrix = (width * dy / (rho * dx) * kron(chain(nx), identity(ny))
              + width * dx / (rho * dy) * kron(identity(nx), chain(ny))
              + kron(identity(nx), diags([top], [0])))
    source = np.zeros(nx * ny)
    source[:ny] = 1.0 / ny
    phi = spsolve(matrix.tocsc(), source).reshape(nx, ny)
    half_cell = rho * dx / (2 * width * thickness)
    return phi[0].mean() + half_cell, phi[-1].mean()


L_T, R_SK, RHO_C = infer(FRONT, END, WIDTH)
u = LENGTH / L_T
Z = np.sqrt(FRONT**2 - END**2)

# The inferred parameters must return both readings in the discrete network.
front_net, end_net, layer_current = ladder(WIDTH, R_SK, RHO_C)
assert abs(front_net / FRONT - 1) < 1e-5
assert abs(end_net / END - 1) < 1e-5

# Share of the current still in the layer one transfer length from the front.
midpoints = (np.arange(1500) + 0.5) * LENGTH / 1500
remaining_net = np.interp(L_T, midpoints, layer_current)
remaining = np.sinh(u - 1) / np.sinh(u)
assert abs(remaining_net - remaining) < 1e-5

# Numerical fit of the network, without the closed-form inversion.
fits = []
for width, start in ((1000.0, (500.0, 1e7)), (2000.0, (2000.0, 5e6))):
    def misfit(logs, width=width):
        f, e, _ = ladder(width, np.exp(logs[0]), np.exp(logs[1]), n=600)
        return [np.log(f / FRONT), np.log(e / END)]
    solution = root(misfit, np.log(start))
    assert np.max(np.abs(misfit(solution.x))) < 1e-7
    sheet_fit, rho_fit = np.exp(solution.x)
    fits.append((width, sheet_fit, rho_fit, np.sqrt(rho_fit / sheet_fit)))
    assert abs(sheet_fit / width / (Z / L_T) - 1) < 1e-4
    assert abs(rho_fit / width / (Z * L_T) - 1) < 1e-4

# Relative sensitivity of the transfer length to the end reading.
step = 1e-4
slope_numeric = (np.log(infer(FRONT, END * np.exp(step), WIDTH)[0])
                 - np.log(infer(FRONT, END * np.exp(-step), WIDTH)[0])) / (2 * step)
slope = 1 / (u * np.tanh(u))
assert abs(slope_numeric - slope) < 1e-6

# Finite layer thickness.
THICKNESS = 20.0
front_thick, end_thick = thick_layer(WIDTH, R_SK, RHO_C, THICKNESS)
thick = infer(front_thick, end_thick, WIDTH)
added_rho = R_SK * THICKNESS**2 / 3
assert abs((thick[2] - RHO_C) / added_rho - 1) < 0.03
assert abs(thick[1] / R_SK - 1) < 1e-3

# Metal with finite sheet resistance.
METAL = 10.0
front_metal, end_metal, _ = ladder(WIDTH, R_SK, RHO_C, METAL)
lam = np.sqrt(RHO_C / (R_SK + METAL))
end_formula = lam / WIDTH * (R_SK / np.sinh(LENGTH / lam)
                             + METAL / np.tanh(LENGTH / lam))
assert abs(end_metal / end_formula - 1) < 1e-4
metal = infer(front_metal, end_metal, WIDTH)

# Unsubtracted access gap in the front reading.
GAP = 10.0
gap_resistance = R_SK * GAP / WIDTH
gap = infer(FRONT - gap_resistance, END, WIDTH)

# Size of the interface voltage against the thermal voltage.
CURRENT = 1e-4
TEMPERATURE = 300.0
thermal_mV = 1e3 * constants.k * TEMPERATURE / constants.e
front_mV = 1e3 * CURRENT * FRONT
assert front_mV < thermal_mV

print(f"contact length L = {LENGTH:.0f} nm")
print(f"front resistance = {FRONT:.0f} ohm, end resistance = {END:.0f} ohm")
print(f"ratio front/end = {FRONT / END:.2f}")
print(f"u = L/L_T = {u:.4f}")
print(f"transfer length L_T = {L_T:.2f} nm")
print(f"Z = {Z:.3f} ohm")
print(f"R_sk/W = {Z / L_T:.4f} ohm/nm")
print(f"rho_c/W = {Z * L_T:.1f} ohm nm")
print(f"chosen width W = {WIDTH:.0f} nm")
print(f"R_sk = {R_SK:.1f} ohm per square")
print(f"rho_c = {RHO_C:.4e} ohm nm^2 = {RHO_C * NM2_TO_CM2:.3e} ohm cm^2")
print(f"front resistance times W = {FRONT * WIDTH:.0f} ohm nm"
      f" = {FRONT * WIDTH / 1000:.1f} ohm um")
print(f"ladder front = {front_net:.5f} ohm, end = {end_net:.5f} ohm")
for width, sheet_fit, rho_fit, transfer_fit in fits:
    print(f"ladder fit, W = {width:.0f} nm: L_T = {transfer_fit:.2f} nm,"
          f" R_sk = {sheet_fit:.1f} ohm/sq, rho_c = {rho_fit:.4e} ohm nm^2")
print(f"current left in layer at x = L_T: {100 * remaining:.2f} %")
print(f"naive Rf*W*L = {FRONT * WIDTH * LENGTH:.3e} ohm nm^2")
print(f"naive value / rho_c = {FRONT * WIDTH * LENGTH / RHO_C:.3f}")
print(f"d ln L_T / d ln Re = {slope:.4f}")
print(f"layer thickness = {THICKNESS:.0f} nm, (L_T/t)^2 = {(L_T / THICKNESS)**2:.1f}")
print(f"R_sk t^2/3 = {added_rho:.3e} ohm nm^2")
print(f"2D readings: front = {front_thick:.3f} ohm, end = {end_thick:.3f} ohm")
print(f"metal sheet = {METAL:.0f} ohm/sq, access gap = {GAP:.0f} nm")
print(f"metal readings: front = {front_metal:.3f} ohm, end = {end_metal:.3f} ohm")
print(f"gap resistance = {gap_resistance:.2f} ohm,"
      f" corrected front = {FRONT - gap_resistance:.2f} ohm")
for label, result in (("2D layer", thick), ("resistive metal", metal),
                      ("gap removed", gap)):
    changes = [100 * (a / b - 1) for a, b in zip(result, (L_T, R_SK, RHO_C))]
    print(f"{label}: inferred L_T {changes[0]:+.2f} %,"
          f" R_sk {changes[1]:+.2f} %, rho_c {changes[2]:+.2f} %")
print(f"test current = {CURRENT * 1e3:.1f} mA, V(0) = {front_mV:.1f} mV")
print(f"kT/q at {TEMPERATURE:.0f} K = {thermal_mV:.2f} mV")
print("all good")
```

It prints:

```
contact length L = 300 nm
front resistance = 100 ohm, end resistance = 10 ohm
ratio front/end = 10.00
u = L/L_T = 2.9932
transfer length L_T = 100.23 nm
Z = 99.499 ohm
R_sk/W = 0.9927 ohm/nm
rho_c/W = 9972.4 ohm nm
chosen width W = 1000 nm
R_sk = 992.7 ohm per square
rho_c = 9.9724e+06 ohm nm^2 = 9.972e-08 ohm cm^2
front resistance times W = 100000 ohm nm = 100.0 ohm um
ladder front = 99.99995 ohm, end = 10.00000 ohm
ladder fit, W = 1000 nm: L_T = 100.23 nm, R_sk = 992.7 ohm/sq, rho_c = 9.9724e+06 ohm nm^2
ladder fit, W = 2000 nm: L_T = 100.23 nm, R_sk = 1985.5 ohm/sq, rho_c = 1.9945e+07 ohm nm^2
current left in layer at x = L_T: 36.20 %
naive Rf*W*L = 3.000e+07 ohm nm^2
naive value / rho_c = 3.008
d ln L_T / d ln Re = 0.3358
layer thickness = 20 nm, (L_T/t)^2 = 25.1
R_sk t^2/3 = 1.324e+05 ohm nm^2
2D readings: front = 100.682 ohm, end = 10.268 ohm
metal sheet = 10 ohm/sq, access gap = 10 nm
metal readings: front = 101.669 ohm, end = 10.803 ohm
gap resistance = 9.93 ohm, corrected front = 90.07 ohm
2D layer: inferred L_T +0.66 %, R_sk -0.00 %, rho_c +1.33 %
resistive metal: inferred L_T +2.08 %, R_sk -0.47 %, rho_c +3.72 %
gap removed: inferred L_T +3.64 %, R_sk -13.19 %, rho_c -6.76 %
test current = 0.1 mA, V(0) = 10.0 mV
kT/q at 300 K = 25.85 mV
all good
```
